# Elemental Reference Shifts and Chemical Equilibrium in Silicon Epitaxy

Tables of Gibbs energies need a zero for each chemical element. This problem asks when the choice of zero affects a predicted equilibrium between a gas and a growing crystal.

Temperature $T$ and pressure $p$ are fixed. Species $i$ has amount $n_i$, standard Gibbs energy $g_i$ and $a_{ie}$ atoms of element $e$. The gas is an ideal mixture with total amount $N$, and the solid is pure, with $s_e$ atoms of element $e$ per formula unit:

$$\mu_i=g_i+kT\ln\frac{n_ip}{Np^\circ}\quad\text{(gas)},\qquad \mu_s=g_s\quad\text{(solid)}.$$

The standard pressure $p^\circ$ is 1 bar. A thick substrate of the solid is present throughout, so $n_s$ denotes the net deposit and is negative for etching. The element amounts $b_e$ supplied by the feed are conserved:

$$\sum_{i\in\rm gas}a_{ie}n_i+s_en_s=b_e .$$

We assume that the solid can be formed from the gas by a balanced reaction, and that at equilibrium every gas species has a positive amount. The algebra is in atomic units with $k$ kept visible; numerical energies are in eV per particle.

## (a) What does a common shift do?

**Question.** Add $c_e$ to the standard Gibbs energy for every contained atom of element $e$, using the same $c_e$ in both phases. What happens to the equilibrium amounts, the total Gibbs energy and the reaction constants?

**Solution.** The new data are $g_i'=g_i+\sum_e a_{ie}c_e$ and $g_s'=g_s+\sum_e s_ec_e$. The logarithmic terms do not change, so at any allowed composition

$$G'=G+\sum_{i\in\rm gas}n_i\sum_ea_{ie}c_e+n_s\sum_es_ec_e .$$

Exchange the order of summation and use conservation:

$$G'=G+\sum_ec_e\left(\sum_{i\in\rm gas}a_{ie}n_i+s_en_s\right)=G+\sum_ec_eb_e .$$

The added term is the same for all compositions that the feed allows. The minimum therefore lies at the same amounts, although its value has moved.

For a reaction with coefficients $\nu_i$, positive for products and including the solid, atom balance gives $\sum_i\nu_ia_{ie}=0$. Hence

$$\Delta G^{\circ\prime}=\Delta G^\circ+\sum_ec_e\sum_i\nu_ia_{ie}=\Delta G^\circ,$$

and $K=\exp(-\Delta G^\circ/kT)$ is unchanged. The $c_e$ may depend on temperature, because the comparison is made at one $T$.

The conservation constraints bring in element potentials $\lambda_e$. Stationarity of $G-\sum_e\lambda_e(\sum_i a_{ie}n_i-b_e)$, with the solid included in the sum, gives

$$\mu_i=\sum_ea_{ie}\lambda_e,\qquad \mu_s=\sum_es_e\lambda_e .$$

These conditions still hold after the shift if $\lambda_e'=\lambda_e+c_e$. The potentials depend on the reference, while the amounts do not.

## (b) Are there other harmless shifts?

**Question.** Let each species, solid included, receive an arbitrary shift $\delta_i$. Which shifts preserve every equilibrium constant?

**Solution.** Let $A$ be the matrix with one row per element and one column per species. A balanced reaction is a vector $\nu$ with $A\nu=0$. Preserving every constant requires $\delta\cdot\nu=0$ for all such $\nu$.

Every combination of the rows of $A$ satisfies this requirement. If there are $S$ species and $A$ has rank $r$, the reactions span $S-r$ dimensions, so the vectors orthogonal to all of them span $S-(S-r)=r$ dimensions. The rows of $A$ also span $r$ dimensions and lie inside that space, so the two spaces coincide. Thus

$$\delta_i=\sum_ea_{ie}c_e$$

is both sufficient and necessary. Adding the same energy to each gas molecule, for example, is not a shift of this form. In $\mathrm{Si+4HCl\to SiCl_4+2H_2}$ it changes $\Delta G^\circ$, because four gas molecules become three.

## (c) What if gas and solid use different references?

**Question.** Suppose the gas data contain shifts $c_e^g$ and the solid data contain $c_e^s$. Which combination matters, and what does it do to the solid?

**Solution.** By part (a), $c_e^g$ may be subtracted from all species in both phases without consequence. The gas data return to their original values, and the solid keeps

$$g_s\to g_s+D,\qquad D=\sum_es_e(c_e^s-c_e^g).$$

A solid with activity $a$ has $\mu_s=g_s+kT\ln a$. The mismatch therefore acts as the activity

$$a=e^{D/kT}.$$

If forming one molecule of gas species $X$ consumes one formula unit of solid, then at fixed pressures of the other reactants and products the equilibrium pressure of $X$ is multiplied by $a$. A negative $D$ makes the solid too stable.

It follows that unequal references do no harm when $D=0$. This covers a mismatch in an element absent from the solid, and opposite mismatches that cancel in a compound.

A model with the formula GaAs illustrates the cancellation. Its standard Gibbs energies are chosen as 0 for H$_2$, $-1.0$ for HCl, $0.6$ for As$_2$, $0.3$ for As$_4$, $-1.3$ for GaCl and $-0.5$ eV for solid GaAs. The feed unit contains 0.05 Ga, 0.15 As, 1.9 H and 0.1 Cl, at 1400 K and 760 Torr. These are round parameters, not growth conditions. The deposit is 0.0289 per feed unit. Shifting the gas data by $+0.2$ eV per Ga and $-0.2$ eV per As gives $D=0$ and the same deposit. Shifting both by $+0.2$ eV gives $D=-0.4$ eV, and the deposit rises to 0.0490.

## (d) Which way does the deposit move?

**Question.** With the feed held fixed, how does $n_s$ depend on $D$, and at what $D$ does growth turn into etching?

**Solution.** Let $g(n_s)$ be the lowest Gibbs energy of the gas after $n_s$ formula units have been removed. The gas then contains $B_e=b_e-s_en_s$ atoms of element $e$. For an ideal gas at fixed $T$ and $p$, $dG_{\rm gas}=\sum_i\mu_idn_i$. Gas equilibrium gives $\mu_i=\sum_ea_{ie}\lambda_e$, so

$$dg=\sum_e\lambda_e\,dB_e=-\sum_es_e\lambda_e\,dn_s .$$

The total to be minimised is $g(n_s)+n_s(g_s+D)$, and its minimum obeys

$$g'(n_s)=-(g_s+D).$$

We now need the curvature of $g$. For a change $x_i$ of the gas amounts, the second-order form of the ideal-gas Gibbs energy is

$$kT\left[\sum_i\frac{x_i^2}{n_i}-\frac{(\sum_ix_i)^2}{N}\right]\ge0 .$$

The inequality is Cauchy's, applied to $x_i/\sqrt{n_i}$ and $\sqrt{n_i}$. Equality requires $x_i\propto n_i$, which is uniform scaling of the gas. Removing solid could amount to uniform scaling only if the gas held its elements in the proportions of the solid. Excluding that case, $G_{\rm gas}$ is strictly convex along the line joining the equilibrium gases of two different $n_s$. Minimising at an intermediate $n_s$ can only lower the value further, so $g$ is strictly convex and $g'$ strictly increases.

Raising $D$ lowers the required $g'$, and hence lowers $n_s$. Any nonzero $D$ therefore changes the deposit, under the stated assumptions.

At the turning point $n_s=0$, the gas has the composition it would reach with no solid present. Writing its potentials as $\lambda_e^{(0)}$, the minimum condition gives

$$D_0=\sum_es_e\lambda_e^{(0)}-g_s .$$

This is the driving force for deposition per formula unit with correct data. Growth occurs for $D<D_0$ and etching for $D>D_0$. If there were no substrate, no solid would form above $D_0$, and a further increase of $D$ would leave the gas unaffected.

## (e) How large is a real difference of reference?

**Question.** One table sets the Gibbs energy of each reference element to zero at every temperature. A second sets the element's enthalpy to zero at 298.15 K and uses absolute entropies. Find the offsets at 1400 K for Si, H and Cl.

**Solution.** In the second table, a reference element has the value $c_e=G_e(T)-H_e(T_0)$ per atom, with $T_0=298.15$ K. A formation Gibbs energy is the compound's value minus those of its elements, so passing from the first table to the second adds $\sum_ea_{ie}c_e$.

Silicon is modelled as a Debye solid with the rough characteristic temperature $\theta=640$ K. With $D_3(x)=(3/x^3)\int_0^xy^3dy/(e^y-1)$, its thermal energy per atom is $3kTD_3(\theta/T)$ and its thermal free energy is $kT[3\ln(1-e^{-\theta/T})-D_3(\theta/T)]$. The zero-point energy cancels in the difference, and the small $pV$ term of the solid is neglected:

$$c_{\rm Si}=kT\left[3\ln(1-e^{-\theta/T})-D_3(\theta/T)\right]-3kT_0D_3(\theta/T_0).$$

Here $\theta/T=0.457$ and $\theta/T_0=2.147$. The series $D_3(x)=1-3x/8+x^2/20-x^4/1680+x^6/90720-\dots$ gives 0.839 and 0.414. With $kT=0.12064$ eV and $kT_0=0.02569$ eV,

$$c_{\rm Si}=0.12064(-3.008-0.839)-3(0.02569)(0.414)=-0.496\ \text{eV},$$

or $-47.9$ kJ/mol. The digits belong to the model. Taking $\theta=600$ K or 660 K gives $-0.518$ or $-0.486$ eV, and tabulated data for silicon give about $-0.53$ eV.

For H$_2$ and Cl$_2$, use a rigid rotor with classical rotation and a harmonic vibration, and omit nuclear spin. With molecular mass $m$ and characteristic temperatures $\theta_r$ and $\theta_v$, the value per atom is

$$c=-\frac{kT}{2}\left[\ln q_t+\ln\frac{T}{2\theta_r}-\ln(1-e^{-\theta_v/T})\right]-\frac{H_0}{2}.$$

In atomic units $q_t=(mkT/2\pi)^{3/2}kT/p^\circ$, and $H_0=\frac72kT_0+k\theta_v/(e^{\theta_v/T_0}-1)$. For H$_2$, with mass 2.016 u, $\theta_r=88$ K and $\theta_v=6300$ K, the three terms in the bracket are 15.51, 2.07 and 0.01, and $H_0=0.090$ eV. This gives $c_{\rm H}=-1.106$ eV. For Cl$_2$, with 70.9 u, 0.35 K and 800 K, $c_{\rm Cl}=-1.814$ eV.

## (f) What happens to silicon growth?

**Question.** A feed of 1% SiCl$_4$ in H$_2$ equilibrates with silicon at 1400 K and 760 Torr. Compare the net yield, defined as $n_s$ divided by the silicon fed, for consistent and mixed tables.

**Solution.** Rough formation enthalpies $h$ and entropies $\sigma$, treated as constant, give $g=h-T\sigma$:

| Species | $h$ (eV) | $\sigma$ (meV/K) | $g$ (eV) |
|---|---:|---:|---:|
| HCl | −0.97 | 0.07 | −1.068 |
| SiCl$_4$ | −6.85 | −1.33 | −4.988 |
| SiHCl$_3$ | −5.15 | −1.10 | −3.610 |
| SiH$_2$Cl$_2$ | −3.35 | −0.95 | −2.020 |
| SiCl$_2$ | −1.75 | 0.37 | −2.268 |

H$_2$ and solid Si are zero. For $\mathrm{Si+2HCl\to SiCl_2+H_2}$,

$$\Delta G^\circ=-2.268+2(1.068)=-0.132\ \text{eV},\qquad K=e^{0.132/0.12064}=2.99 .$$

Minimising $G$ gives 734.16 Torr H$_2$, 22.639 Torr HCl, 0.2456 Torr SiCl$_4$, 0.6098 Torr SiHCl$_3$, 0.2612 Torr SiH$_2$Cl$_2$ and 2.0850 Torr SiCl$_2$. These pressures reproduce the constant: $2.0850\times734.16/22.639^2=2.99$.

Counting atoms in the gas, in Torr, gives $B_{\rm Si}=3.202$ and $B_{\rm Cl}=30.143$. All chlorine stays in the gas, and the feed has four Cl per Si, so the silicon fed corresponds to $B_{\rm Cl}/4=7.536$ Torr. The yield is

$$Y=1-\frac{3.202}{7.536}=57.5\%.$$

**Both phases shifted.** The yield remains 57.5%. One feed molecule brings on average 0.01 Si, 1.98 H and 0.04 Cl, so $G$ changes by

$$0.01c_{\rm Si}+1.98c_{\rm H}+0.04c_{\rm Cl}=-2.268\ \text{eV}.$$

This large change has no effect on the composition.

**Solid alone shifted.** Now $D=-0.496$ eV and the solid's activity is 0.0164. The calculated yield is 98.6%.

**Gas alone shifted.** Now $D=+0.496$ eV and the activity is 61.0. The yield is $-52.7\%$: the calculation predicts etching where consistent data predict growth. The hydrogen and chlorine offsets play no part. Shifting the gas for those two elements alone leaves 57.5%.

The turning point is $D_0=0.243$ eV, an activity of $e^{0.243/0.12064}\approx7.5$. The second mixed calculation lies beyond it.

For very negative $D$, the activity tends to zero and the yield approaches 100%. For very positive $D$, each silicon atom in this model's gas still needs at least two chlorine atoms. The gas can then hold at most twice the silicon fed, so the yield approaches $-100\%$. That limit belongs to this species list; SiH$_3$Cl, with one chlorine, would break it.

## (g) How sensitive is the yield to a small mismatch?

**Question.** Find the slope $dY/dD$ at $D=0$ and say how far it can be trusted.

**Solution.** Differentiate the gas equilibrium condition at fixed $g_i$, $T$ and $p$:

$$dn_i=n_i\left(d\ln N+\frac1{kT}\sum_ea_{ie}d\lambda_e\right).$$

Multiply by $a_{if}$ and sum over the gas:

$$dB_f=B_fd\ln N+\sum_eM_{fe}d\lambda_e,\qquad M_{fe}=\frac1{kT}\sum_{i\in\rm gas}n_ia_{if}a_{ie}.$$

Summing $dn_i$ itself gives $dN=N\,d\ln N+\sum_eB_ed\lambda_e/kT$. Since $dN=N\,d\ln N$, this leaves $\sum_eB_ed\lambda_e=0$. The solid fixes $d\lambda_{\rm Si}=dD$, hydrogen and chlorine stay in the gas, so $dB_{\rm H}=dB_{\rm Cl}=0$, and $dn_s=-dB_{\rm Si}$. Solving these linear equations gives $dY/dD=-2.023$ per eV.

Dilution allows a calculation by hand. Hydrogen is in large excess, with $B_{\rm Cl}/B_{\rm H}=0.04/1.98\approx0.02$, so $d\lambda_{\rm H}$ and $d\ln N$ may be dropped at leading order. Chlorine conservation then gives $d\lambda_{\rm Cl}=-(M_{\rm ClSi}/M_{\rm ClCl})dD$, and

$$\frac{dB_{\rm Si}}{dD}=M_{\rm SiSi}-\frac{M_{\rm SiCl}^2}{M_{\rm ClCl}} .$$

In Torr, the pressures give $kTM_{\rm SiSi}=3.202$, $kTM_{\rm SiCl}=7.504$ and $kTM_{\rm ClCl}=41.44$. Therefore

$$\frac{dY}{dD}\approx-\frac{3.202-7.504^2/41.44}{0.12064\times7.536}=-2.03\ \text{per eV}.$$

A mismatch of $+0.05$ eV should thus cost about 10.1 percentage points. The full calculation gives 46.8%, a loss of 10.7 points; at $-0.05$ eV it gives 67.0%, a gain of 9.5 points. The slope is useful at this size, but not for the half-eV error of part (f).

## (h) What does this say about a reactor?

**Question.** Which neglected effects matter for this example?

**Solution.** The temperature, pressure and dilution are in the rough range of atmospheric-pressure silicon epitaxy from SiCl$_4$. With the other inputs held fixed, raising the Gibbs energy of SiCl$_2$ by 0.05 eV raises the yield by 6.4 points. This is an error in one species, so no choice of element reference removes it. Adding SiCl$_3$, SiH$_3$Cl and H, with $h=-3.30$, $-1.47$ and $2.30$ eV and $\sigma=-0.36$, $-0.79$ and $0.60$ meV/K, lowers the yield by 0.7 points, almost all through SiH$_3$Cl. The enthalpy of SiCl$_3$ is uncertain: a value of $-4.04$ eV, as in some tables, makes the loss 2.6 points. A 10 K rise in temperature raises the yield by 0.6 points. The Debye offset of silicon lies about 0.035 eV above the tabulated value. About 0.028 eV of this comes from the entropy at 298.15 K, which is 16.9 J/(mol K) in the model against 18.8 tabulated, and about 0.007 eV comes from the heat capacity at higher temperature. With the tabulated offset, the mixed yields of part (f) become about 99% and $-58\%$. For a rough molecular volume of 100 Å$^3$, gas imperfection is of order $5\times10^{-4}kT$ per molecule, which is negligible here.

The calculation also assumes complete contact between gas and wafer, which a flow reactor need not provide. As an example, take a rough diffusivity of 5 cm$^2$/s, a channel height $H=3$ cm, a length of 30 cm and a gas speed of 30 cm/s. The diffusion time $H^2/\mathcal D$ is 1.8 s, but the gas passes in 1.0 s.

For uniform flow, equal diffusivities, an equilibrated wafer surface and an impermeable opposite wall, the slowest sine mode of the excess silicon decays at the rate $\pi^2\mathcal D/4H^2$. Its share of an initially uniform excess is $8/\pi^2$. The fraction left at the outlet is about $0.81\,e^{-(\pi^2/4)(1.0/1.8)}=0.21$. The yield would then be roughly $0.79\times57.5\%\approx45\%$, before any limit from surface reaction rates. Consistent references remove the mismatch $D$ from the equilibrium calculation. They do not correct an error in a single species, and they do not supply the transport or the kinetics. The computed values are collected in the numerical output.

## Computed values

```
Temperature 1400 K; pressure 760 Torr; kT 0.12064 eV
SiCl4 in H2 feed: 1.0 %
Rough formation data: enthalpy eV, entropy meV/K, Gibbs energy eV
  H2         0.000   0.000   0.0000
  HCl       -0.970   0.070  -1.0680
  Si(s)      0.000   0.000   0.0000
  SiCl4     -6.850  -1.330  -4.9880
  SiHCl3    -5.150  -1.100  -3.6100
  SiH2Cl2   -3.350  -0.950  -2.0200
  SiCl2     -1.750   0.370  -2.2680
Debye temperature of Si: 640 K
H2: mass 2.016 u, rotation 88.0 K, vibration 6300 K
Cl2: mass 70.9 u, rotation 0.35 K, vibration 800 K
Offset per Si atom: -0.4960 eV
Offset per H atom: -1.1063 eV
Offset per Cl atom: -1.8139 eV
Si offset converted: -47.86 kJ/mol
Partial pressures at correct equilibrium, Torr
  H2       734.1594
  HCl      22.6389
  SiCl4    0.2456
  SiHCl3   0.6098
  SiH2Cl2  0.2612
  SiCl2    2.0850
Net Si yield, original data: 57.514 %
Net Si yield, common shift: 57.514 %
Total G shift per feed molecule: -2.26808 eV
Yield, only solid shifted: 98.638 %
Yield, only gas shifted: -52.689 %
Yield, only H and Cl in gas shifted: 57.514 %
Yield, +0.1 eV per gas molecule: 50.356 %
Solid activity, only solid shifted: 0.01639
Solid activity, only gas shifted: 61.024
Yield at mismatch -0.10 eV: 75.051 %
Yield at mismatch -0.05 eV: 66.982 %
Yield at mismatch +0.05 eV: 46.835 %
Yield at mismatch +0.10 eV: 35.224 %
Yield slope at zero mismatch: -2.0228 per eV
Growth-to-etching mismatch: 0.24272 eV
GaAs model deposit, no shift: 0.028904 per feed unit
GaAs, gas Ga +0.2, As -0.2 eV: 0.028904 per feed unit
GaAs, gas Ga +0.2, As +0.2 eV: 0.048998 per feed unit
Neglected effects (changes of yield in percentage points)
  SiCl3, SiH3Cl, H added: -0.710
  SiCl2 Gibbs energy +0.05 eV: +6.366
  Temperature +10 K: +0.591
  Si offset if heat capacity is 0.3 k higher: -0.0275 eV
  Gas imperfection pb/kT, b = 100 A^3: 5.24e-04
  Rough D 5 cm2/s, channel 3 cm high: diffusion time 1.80 s
  Rough length 30 cm, speed 30 cm/s: passage time 1.00 s
```
